# Why Peierls phases need closed loops to give a hopping Hall effect: test program

```python
"""
Hall effect of hopping carriers from Peierls phases.
Result under test: a pair of sites never feels the Peierls phase; a triangle has
the leading flux-odd rate  w3*sin(Phi),  w3 = 2 pi J^3 exp(-lam/3kT)/(sqrt(3) hbar lam kT),
and a triangular lattice of such sites has, to leading order in J, the Hall mobility
  mu_H = -(e a^2 J/hbar) sqrt(pi/(3 lam kT)) exp(-lam/12kT)  (positive: Lorentz sense).
Symbols: J coupling (real, signed), lam pair reorganization energy, a site spacing,
Phi phase of J12*J23*J31, kT thermal energy, hw vibrational quantum.
Energies are in eV, hbar in eV s, lengths in m unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import dawsn

HBAR = const.hbar / const.e
KB = const.k / const.e

# ---------------- example parameters (rough typical values) ----------------
a = 0.35e-9
lam = 0.80
J = -0.010
hw = 0.060
T = 300.0
B = 1.0
field = 1.0e6          # V/m
offset = 0.050         # site-energy offset used for sizing disorder
kT = KB * T


# ---------------- closed forms ----------------
def pair_rate(coupling, kt):
    return (2*np.pi*coupling**2/HBAR/np.sqrt(4*np.pi*lam*kt)
            * np.exp(-lam/(4*kt)))


def triangle_rate(coupling, kt):
    return (2*np.pi*coupling**3/(np.sqrt(3)*HBAR*lam*kt)
            * np.exp(-lam/(3*kt)))


def drift_mobility(kt):
    return 1.5*a**2*pair_rate(J, kt)/kt


def hall_mobility(kt):
    return (-a**2*J/HBAR*np.sqrt(np.pi/(3*lam*kt))
            * np.exp(-lam/(12*kt)))


# ---------------- 1. exact dynamics with quantum vibrations ----------------
def vibronic_population(c12, c23, c31, time=3.0, levels=5, g=0.7):
    """Population of site 2 after a start on site 1; energies in units of hw.

    Five levels per mode give the printed populations to about 1%.
    """
    b = np.diag(np.sqrt(np.arange(1, levels)), 1)
    one = np.eye(levels)

    def on_mode(op, k):
        parts = [one, one, one]
        parts[k] = op
        return np.kron(np.kron(parts[0], parts[1]), parts[2])

    hop = np.zeros((3, 3), complex)
    hop[0, 1], hop[1, 2], hop[2, 0] = c12, c23, c31
    hop = hop + hop.conj().T
    dim = levels**3
    ham = np.kron(hop, np.eye(dim))
    for k in range(3):
        site = np.zeros((3, 3))
        site[k, k] = 1.0
        ham = ham + np.kron(np.eye(3), on_mode(b.T @ b, k))
        ham = ham + g*np.kron(site, on_mode(b + b.T, k))
    energy, vec = np.linalg.eigh(ham)
    psi = vec @ (np.exp(-1j*energy*time)*vec[0].conj())
    return np.sum(np.abs(psi[dim:2*dim])**2)


c = -0.6
phase = np.exp(0.8j)
pair_plain = vibronic_population(c, 0, 0)
pair_change = vibronic_population(c*phase, 0, 0) - pair_plain
chain_plain = vibronic_population(0, c, c)
chain_change = vibronic_population(0, c*phase, c) - chain_plain
ring_change = (vibronic_population(c*phase, c, c)
               - vibronic_population(c*phase.conjugate(), c, c))
assert pair_plain > 0.01 and chain_plain > 0.01
assert abs(pair_change) < 1e-11 and abs(chain_change) < 1e-11
assert abs(ring_change) > 1e-3


# ---------------- 2. order of the first flux-odd term ----------------
def loop_odd(n_sites, coupling, time=5.0, phi=0.7):
    levels = np.array([0.0, 0.4, 0.9, 0.6])[:n_sites]
    pops = []
    for sign in (1, -1):
        ham = np.diag(levels).astype(complex)
        for i in range(n_sites):
            j = (i + 1) % n_sites
            amp = coupling*(np.exp(1j*sign*phi) if i == 0 else 1.0)
            ham[i, j] += amp
            ham[j, i] += np.conj(amp)
        e, v = np.linalg.eigh(ham)
        pops.append(abs(np.sum(v[1]*np.exp(-1j*e*time)*v[0].conj()))**2)
    return 0.5*(pops[0] - pops[1])


order_triangle = np.log2(abs(loop_odd(3, 4e-3)/loop_odd(3, 2e-3)))
order_square = np.log2(abs(loop_odd(4, 4e-3)/loop_odd(4, 2e-3)))
assert abs(order_triangle - 3) < 0.02
assert abs(order_square - 4) < 0.02


# ---------------- 3. exact evolution averaged over Gaussian gaps ----------------
def gap_density(x, y, mean, cov):
    inv = np.linalg.inv(cov)
    dx, dy = x - mean[0], y - mean[1]
    arg = inv[0, 0]*dx**2 + 2*inv[0, 1]*dx*dy + inv[1, 1]*dy**2
    return np.exp(-0.5*arg)/(2*np.pi*np.sqrt(np.linalg.det(cov)))


def ensemble_slope(mean, cov, coupling, phi, t1=50.0, t2=80.0, step=0.02):
    """Growth of site-2 population per unit time; time in hbar/eV."""
    sx, sy = np.sqrt(np.diag(cov))
    x = np.arange(mean[0] - 8*sx, mean[0] + 8*sx, step)
    y = np.arange(mean[1] - 8*sy, mean[1] + 8*sy, step)
    gx, gy = np.meshgrid(x, y, indexing="ij")
    weight = gap_density(gx, gy, mean, cov)*step**2
    ham = np.zeros(gx.shape + (3, 3), complex)
    ham[..., 1, 1], ham[..., 2, 2] = gx, gy
    ham[..., 0, 1] = coupling*np.exp(1j*phi)
    ham[..., 1, 0] = coupling*np.exp(-1j*phi)
    for i, j in ((1, 2), (2, 1), (2, 0), (0, 2)):
        ham[..., i, j] = coupling
    e, v = np.linalg.eigh(ham)
    product = v[..., 1, :]*v[..., 0, :].conj()
    pops = [np.sum(weight*np.abs(np.sum(product*np.exp(-1j*e*t), -1))**2)
            for t in (t1, t2)]
    return (pops[1] - pops[0])/(t2 - t1)


def mean_inverse(center, width):
    """Principal-value mean of 1/y for a Gaussian y."""
    return np.sqrt(2)/width*dawsn(center/(np.sqrt(2)*width))


mean_gap = np.array([lam, lam])
cov_gap = lam*kT*np.array([[2.0, 1.0], [1.0, 2.0]])
# The coupling must be very weak in this frozen-gap test: after the sudden start,
# resonance between sites 2 and 3 adds an unactivated J^5 term that competes with
# the activated J^3 rate. This limits the test, not the steady hopping rate.
weak = 5e-5
stronger = 3e-4
phi_test = 0.7


def odd_part(mean, cov, coupling):
    return 0.5*(ensemble_slope(mean, cov, coupling, phi_test)
                - ensemble_slope(mean, cov, coupling, -phi_test))


def three_parts(mean, cov):
    zero = ensemble_slope(mean, cov, weak, 0.0)
    half = ensemble_slope(mean, cov, weak, np.pi)
    return 0.5*(zero + half), 0.5*(zero - half), odd_part(mean, cov, weak)


second, even3, odd3 = three_parts(mean_gap, cov_gap)
odd_formula = HBAR*triangle_rate(weak, kT)*np.sin(phi_test)
inv_y = mean_inverse(lam/2, np.sqrt(1.5*lam*kT))
even_formula = -2*weak*inv_y*HBAR*pair_rate(weak, kT)
odd_ratio = odd3/odd_formula
even_ratio = even3/even_formula
second_ratio = second/(HBAR*pair_rate(weak, kT))
odd_ratio_stronger = (odd_part(mean_gap, cov_gap, stronger)
                      / (HBAR*triangle_rate(stronger, kT)*np.sin(phi_test)))
assert abs(second_ratio - 1) < 0.01
assert abs(odd_ratio - 1) < 0.01
assert abs(even_ratio - 1) < 0.01
assert abs(odd_ratio - 1) < 0.1*abs(odd_ratio_stronger - 1)

# Third site far off resonance: almost no triple coincidence, so the J^3 flux-odd
# rate is negligible; a small flux-odd term of order J^5 remains.
far_mean = np.array([lam, 3.0])
far_cov = np.diag([2*lam*kT, 0.15**2])
_, far_even, far_odd = three_parts(far_mean, far_cov)
far_even_formula = (-2*weak*mean_inverse(3.0, 0.15)
                    * HBAR*pair_rate(weak, kT))
assert abs(far_even/far_even_formula - 1) < 0.02
assert abs(far_odd/far_even) < 0.01


# ---------------- 4. quantum vibrations ----------------
def site_correlator(theta, quantum, kt):
    s = lam/(2*quantum)
    return np.exp(-s*((1 - np.cos(theta))/np.tanh(quantum/(2*kt))
                      + 1j*np.sin(theta)))


def quantum_rates(coupling, quantum, kt, points):
    """Rates from one vibrational period of the real-time correlators."""
    th = -np.pi + 2*np.pi*np.arange(points)/points
    g = site_correlator(th, quantum, kt)
    two = 2*np.pi*np.mean(g**2).real*coupling**2/(HBAR*quantum)
    gsum = site_correlator(th[:, None] + th[None, :], quantum, kt)
    avg = np.mean(g[:, None]*g[None, :]*gsum).real
    three = (2*np.pi)**2*avg*coupling**3/(HBAR*quantum**2)
    return two, three


n_fock = 110
lower = np.diag(np.sqrt(np.arange(1, n_fock)), 1)
shift = expm(np.sqrt(lam/(2*hw))*(lower.T - lower))
number = np.arange(n_fock)
boltz = np.exp(-number*hw/kT)
boltz /= boltz.sum()
theta0 = 0.9
turn = np.exp(1j*number*theta0)
shift_dag_t = turn[:, None]*shift.T*turn.conj()[None, :]
trace_value = np.sum(boltz*np.diag(shift_dag_t @ shift))
assert abs(trace_value - site_correlator(theta0, hw, kT)) < 1e-8

slow2, slow3 = quantum_rates(J, 0.005, kT, 1000)
assert abs(slow2/pair_rate(J, kT) - 1) < 0.02
assert abs(slow3/triangle_rate(J, kT) - 1) < 0.02
q2, q3 = quantum_rates(J, hw, kT, 400)
q2b, q3b = quantum_rates(J, hw, kT, 500)
assert abs(q2b/q2 - 1) < 1e-6 and abs(q3b/q3 - 1) < 1e-6
mu_d_quantum = 1.5*a**2*q2/kT
mu_h_quantum = -a**2/(2*HBAR)*q3/q2


# ---------------- 5. explicit hop sum on the triangular lattice ----------------
def lattice_drift(e_vec, b_field, coupling):
    """Electron drift velocity: pair part and flux-odd part (charge -e)."""
    ang = np.arange(6)*np.pi/3
    nbr = a*np.column_stack([np.cos(ang), np.sin(ang)])

    def amplitude(ri, rj):
        line = b_field*0.5*(ri[0] + rj[0])*(ri[1] - rj[1])
        return coupling*np.exp(-1j*line/HBAR)

    origin = np.array([0.3*a, -0.8*a])
    v_pair, v_odd = np.zeros(2), np.zeros(2)
    var = 2*lam*kT
    for k in range(6):
        d2 = nbr[k]
        gap2 = lam + e_vec @ d2
        dens = np.exp(-gap2**2/(2*var))/np.sqrt(2*np.pi*var)
        v_pair += d2*2*np.pi*coupling**2/HBAR*dens
        for side in (1, -1):
            d3 = nbr[(k + side) % 6]
            gap3 = lam + e_vec @ d3
            r1, r2, r3 = origin, origin + d2, origin + d3
            loop = amplitude(r1, r2)*amplitude(r2, r3)*amplitude(r3, r1)
            triple = gap_density(0.0, 0.0, (gap2, gap3), cov_gap)
            v_odd += d2*4*np.pi**2/HBAR*loop.imag*triple
    return v_pair, v_odd


unit = np.array([np.cos(0.3), np.sin(0.3)])
lorentz = np.array([unit[1], -unit[0]])
v_pair, v_odd = lattice_drift(field*unit, B, J)
mu_d_sum = -(v_pair @ unit)/field
mu_h_sum = (v_odd @ lorentz)/abs(v_pair @ unit)/B
assert abs(v_pair @ lorentz) < 1e-8*abs(v_pair @ unit)
assert abs(mu_d_sum/drift_mobility(kT) - 1) < 1e-3
assert abs(mu_h_sum/hall_mobility(kT) - 1) < 1e-3
_, v_rest = lattice_drift(0*unit, B, J)
assert np.linalg.norm(v_rest) < 1e-6*np.linalg.norm(v_odd)
_, v_flip = lattice_drift(field*unit, B, -J)
assert (v_flip @ lorentz) < 0 < (v_odd @ lorentz)

# ---------------- 6. sizes of some neglected effects ----------------
# Not computed here: four-site loops of order J^4. With frozen gaps they add about
# half of the J^3 Hall mobility at J = -10 meV and 300 K.
w2, w3 = pair_rate(J, kT), triangle_rate(J, kT)
lz_exponent = w2*np.exp(lam/(4*kT))/(2*hw/(2*np.pi*HBAR))
even_share = 2*(-2*J*inv_y)
pair_offset = np.exp(-((lam + offset)**2 - lam**2)/(4*lam*kT))
tri_offset = (gap_density(0.0, 0.0, (lam, lam + offset), cov_gap)
              / gap_density(0.0, 0.0, (lam, lam), cov_gap))
flux_phase = B*np.sqrt(3)/4*a**2/HBAR
mag_length = np.sqrt(HBAR/B)

# ---------------- output ----------------
print(f"site spacing a = {a*1e9:.2f} nm")
print(f"reorganization energy lam = {lam:.2f} eV")
print(f"coupling J = {J*1e3:.1f} meV")
print(f"vibrational quantum = {hw*1e3:.0f} meV")
print(f"T = {T:.0f} K, kT = {kT*1e3:.2f} meV, B = {B:.1f} T")
print(f"electric field in hop sum = {field*1e-8:.3f} MV/cm")
print(f"vibronic pair: population of site 2 = {pair_plain:.4f}")
print(f"vibronic pair: change with phase = {pair_change:.1e}")
print(f"vibronic open chain: change with phase = {chain_change:.1e}")
print(f"vibronic ring: change on flux reversal = {ring_change:.4f}")
print(f"order in J of flux-odd part, triangle = {order_triangle:.3f}")
print(f"order in J of flux-odd part, square = {order_square:.3f}")
print(f"coupling in ensemble tests = {weak*1e3:.2f} meV")
print(f"ensemble/formula, second order = {second_ratio:.4f}")
print(f"ensemble/formula, flux-odd third order = {odd_ratio:.4f}")
print(f"same ratio at coupling {stronger*1e3:.2f} meV = "
      f"{odd_ratio_stronger:.4f}")
print(f"ensemble/formula, flux-even third order = {even_ratio:.4f}")
print(f"no triple coincidence: odd/even = {far_odd/far_even:.1e}")
print(f"slow vibrations (5 meV)/classical, pair = {slow2/w2:.4f}")
print(f"slow vibrations (5 meV)/classical, triangle = {slow3/w3:.4f}")
print(f"pair barrier lam/4 = {lam/4:.4f} eV")
print(f"triple-coincidence barrier lam/3 = {lam/3:.4f} eV")
print(f"Hall-mobility activation lam/12 = {lam/12:.4f} eV")
print(f"pair rate W2 = {w2:.3e} 1/s")
print(f"triangle coefficient w3 = {w3:.3e} 1/s")
print(f"ratio |w3|/W2 = {abs(w3)/w2:.4e}")
print(f"flux phase of one triangle = {flux_phase:.3e} rad")
print(f"flux-odd rate of one triangle = {abs(w3)*flux_phase:.3e} 1/s")
for temp in (250.0, 300.0, 400.0):
    kt = KB*temp
    md, mh = drift_mobility(kt)*1e4, hall_mobility(kt)*1e4
    print(f"{temp:.0f} K: mu_D = {md:.3e}, mu_H = {mh:.3e} cm2/Vs, "
          f"mu_H/mu_D = {mh/md:.1f}")
print(f"hop sum: mu_D = {mu_d_sum*1e4:.3e} cm2/Vs")
print(f"hop sum: mu_H = {mu_h_sum*1e4:.3e} cm2/Vs")
print(f"Hall angle at {B:.0f} T = {hall_mobility(kT)*B:.3e} rad")
print(f"quantum/classical pair rate = {q2/w2:.3f}")
print(f"quantum/classical triangle rate = {q3/w3:.3f}")
print(f"mu_D with quantum vibrations = {mu_d_quantum*1e4:.3e} cm2/Vs")
print(f"mu_H with quantum vibrations = {mu_h_quantum*1e4:.3e} cm2/Vs")
print(f"Landau-Zener exponent = {lz_exponent:.4f}")
print(f"flux-even share of pair rate, two triangles = {even_share:.4f}")
print(f"site-energy offset for sizing = {offset*1e3:.0f} meV")
print(f"pair-rate factor, final site raised = {pair_offset:.3f}")
print(f"triangle-rate factor, third site raised = {tri_offset:.3f}")
print(f"magnetic length = {mag_length*1e9:.2f} nm")
print(f"orbital-shrinkage scale (a/l_B)^4 = {(a/mag_length)**4:.1e}")
print("checks complete")
```

Output:

```
site spacing a = 0.35 nm
reorganization energy lam = 0.80 eV
coupling J = -10.0 meV
vibrational quantum = 60 meV
T = 300 K, kT = 25.85 meV, B = 1.0 T
electric field in hop sum = 0.010 MV/cm
vibronic pair: population of site 2 = 0.4700
vibronic pair: change with phase = 7.2e-16
vibronic open chain: change with phase = 4.4e-16
vibronic ring: change on flux reversal = 0.1063
order in J of flux-odd part, triangle = 3.000
order in J of flux-odd part, square = 4.000
coupling in ensemble tests = 0.05 meV
ensemble/formula, second order = 1.0000
ensemble/formula, flux-odd third order = 0.9987
same ratio at coupling 0.30 meV = 0.9518
ensemble/formula, flux-even third order = 1.0000
no triple coincidence: odd/even = 3.5e-08
slow vibrations (5 meV)/classical, pair = 1.0069
slow vibrations (5 meV)/classical, triangle = 1.0084
pair barrier lam/4 = 0.2000 eV
triple-coincidence barrier lam/3 = 0.2667 eV
Hall-mobility activation lam/12 = 0.0667 eV
pair rate W2 = 8.176e+08 1/s
triangle coefficient w3 = -8.828e+06 1/s
ratio |w3|/W2 = 1.0797e-02
flux phase of one triangle = 8.059e-05 rad
flux-odd rate of one triangle = 7.114e+02 1/s
250 K: mu_D = 1.626e-05, mu_H = 6.571e-03 cm2/Vs, mu_H/mu_D = 404.2
300 K: mu_D = 5.812e-05, mu_H = 1.005e-02 cm2/Vs, mu_H/mu_D = 172.9
400 K: mu_D = 2.611e-04, mu_H = 1.658e-02 cm2/Vs, mu_H/mu_D = 63.5
hop sum: mu_D = 5.812e-05 cm2/Vs
hop sum: mu_H = 1.005e-02 cm2/Vs
Hall angle at 1 T = 1.005e-06 rad
quantum/classical pair rate = 2.428
quantum/classical triangle rate = 2.967
mu_D with quantum vibrations = 1.411e-04 cm2/Vs
mu_H with quantum vibrations = 1.228e-02 cm2/Vs
Landau-Zener exponent = 0.0645
flux-even share of pair rate, two triangles = 0.1279
site-energy offset for sizing = 50 meV
pair-rate factor, final site raised = 0.369
triangle-rate factor, third site raised = 0.504
magnetic length = 25.66 nm
orbital-shrinkage scale (a/l_B)^4 = 3.5e-08
checks complete
```
